What the Arrhenius slope of a drifting subthreshold current measures

A MOSFET is held at a fixed gate voltage below threshold, and its drain current is recorded while the temperature is changed. The plot of ln I against 1/kT is nearly straight. Electrons enter the channel over a barrier, so it is tempting to read the slope as the height of that barrier at the temperatures of the measurement. But the barrier moves with temperature, even though the gate voltage does not. The following device shows how far the reading can fail.

**The device and its barrier**

Take a long n-channel 4H-SiC MOSFET at V_G = 4.3 V, near 400 K, with source and body grounded. The oxide is 50 nm thick and the body holds N_A = 1×10¹⁷ cm⁻³ acceptors. All material values below are rough typical ones. The algebra uses atomic units (e = ħ = m_e = 1) with k kept, so a potential in volts and an energy in eV have the same number. Permittivities are absolute, with relative values 9.7 for SiC (ε) and 3.9 for the oxide.

Let φ be the conduction edge at the SiC surface, and Φ the bottom of the lowest channel subband, both measured from the source Fermi level. Φ is the barrier. Four steps give it.

First, the neutral body. Its Fermi level lies ζ above the valence edge, so the hole density is p = N_V exp(−ζ/kT), with N_V = 2.5×10¹⁹ cm⁻³ at 300 K and N_V ∝ T^(3/2). Acceptors of depth U_a = 0.20 eV and degeneracy g = 4 are partly ionized. With n₁ = (N_V/g) exp(−U_a/kT), the factor g exp[(U_a−ζ)/kT] equals p/n₁, and neutrality reads

p = N_A/(1 + p/n₁), or p²/n₁ + p = N_A.

At 400 K the ionized fraction is x = p/N_A = 0.413.

Second, the depletion layer. Where the bands are bent down by u, the density of negative charge is

ρ(u) = N_A/[1 + (p/n₁)e^(−u/kT)] − p e^(−u/kT).

Electrons are left out; in the hottest case used here, 450 K, they carry about 6×10⁻⁶ of the depletion charge. Poisson's equation u″(z) = ρ/ε, multiplied by u′(z) and integrated from the body to the surface, where u = ψ, gives F² = (2/ε)∫ρ du for the surface field F. For ψ ≫ kT the first term integrates to N_A[ψ − kT ln(1+p/n₁)], the second to −p kT. Since 1 + p/n₁ = N_A/p,

F² = 2N_A ψ_d/ε, ψ_d = ψ − kT[ln(N_A/p) + x].

The full bending is ψ = E_g − ζ − φ, with ζ = kT ln(N_V/p). Hence

ψ_d = B − φ, B = E_g − kT[ln(N_V N_A/p²) + x].

The gap is E_g = 3.30 eV − aT²/(T+b), with a = 6.5×10⁻⁴ eV/K and b = 1300 K. At 400 K it is 3.239 eV, and B = 2.958 eV.

Third, the gate. The voltage across the oxide is the difference of the vacuum levels on its two sides, V_ox = (φ + χ) − (W_g − V_G), where χ is the electron affinity and W_g the gate work function. It also equals the negative charge per area over C_ox. That charge is the depletion charge εF plus electrons in interface traps. The traps have density D_it = 5×10¹¹ cm⁻²eV⁻¹, spread evenly over Δ = 1 eV below the conduction edge, and are filled up to the Fermi level. With M = W_g − χ,

V_G = M − φ + γ√(B−φ) + c_it(Δ−φ),

γ = √(2εN_A)/C_ox, c_it = D_it/C_ox = 1.160.

M is 0.40 eV at 0 K. Half of the gap narrowing is assigned to a lowering of the conduction edge, so M = 0.40 eV + ½[E_g(T) − E_g(0)]. With s = √ψ_d and φ = B − s², the gate equation is a quadratic,

(1+c_it)s² + γs = V_G − M − c_itΔ + (1+c_it)B.

Its positive root gives ψ_d = 2.487 eV and φ = 0.471 eV.

Fourth, confinement. The surface field is 0.305 MV/cm. In the potential Fz with a hard wall at z = 0 and mass m_z = 0.33 (the mass along the c axis, for a channel on the (0001) face; other faces have other masses and inequivalent valleys), the natural length is ℓ = (2m_zF)^(−1/3), the energy unit is Fℓ = (F²/2m_z)^(1/3), and the levels are zeros of the Airy function:

E_i = α_i (F²/2m_z)^(1/3), α₀ = 2.338.

This gives E₀ = 0.111 eV. The barrier Φ = φ + E₀ is therefore 0.582 eV at 400 K. The same steps give 0.593 eV at 350 K and 0.569 eV at 450 K.

**The current and its slope**

Along the channel the electron quasi-Fermi level drops by V, from 0 at the source to V_DS = 1 V at the drain. The current is I = Wμ N dV/dy, with N the sheet density, and is the same at every y, so

I = (W/L) μ ∫ N dV.

For non-degenerate electrons N = D kT S exp(−Φ_V/kT), where D = 3m_∥/π for three valleys of in-plane mass m_∥ = 0.424 and two spins, S = Σexp(−δ_i/kT), δ_i = E_i − E₀, and Φ_V is the subband energy above the local quasi-Fermi level.

The traps follow that level too. If φ_s(V) is the edge relative to the source Fermi level, the last term of the gate equation becomes c_it(Δ − φ_s − V), as long as φ_s + V is below Δ. Close to the drain this limit is passed and the traps are empty, but N is so small there that the integral does not notice. Differentiating at fixed V_G gives

0 = −(1 + c_d + c_it) dφ_s/dV − c_it, c_d = γ/(2√ψ_d) = 0.762.

With n = 1 + c_d + c_it = 2.92, dφ_s/dV = −c_it/n, and the edge above the local level, φ_s + V, rises at the rate (1+c_d)/n. For V_DS ≫ kT the integral over V is thus kT n/(1+c_d) times N at the source:

I = A exp(−Φ/kT), A = (W/L) μ D (kT)² S n/(1+c_d).

For W/L = 100 and μ = 40 cm²/Vs × (T/300 K), this is 4.57×10⁻¹¹ A at 400 K. A numerical integration of the current, with the charge integrals done by quadrature and the gate equation solved at each V, gives 4.52×10⁻¹¹ A. The closed form is 1% high because it ignores the rise of E₀ along the channel. That rise adds (E₀/3ψ_d)(c_it/n) = 0.006 to the rate (1+c_d)/n = 0.603.

The slope of the numerically integrated current, from a central difference over ±1 K, is

E_A = −d ln I/d(1/kT) = 0.792 eV.

This is 0.21 eV above the barrier. Part of the excess is the prefactor. Since d(1/kT) = −dT/(kT²), a factor T^q in A adds q kT. With μ ∝ T^m and m = 1, the power is q = 2 + m = 3, worth 0.103 eV. The sum S adds

kT² d ln S/dT = Σδ_i e^(−δ_i/kT)/S = ⟨δ⟩ = 0.009 eV,

with the gaps δ_i held constant. Removing both leaves 0.680 eV. The barrier is 0.582 eV. The remaining 0.098 eV, nearly three times kT, is no prefactor effect, and the barriers at 350 and 450 K, 0.593 and 0.569 eV, do not account for it either.

**The correct statement**

Let I = A(T) exp[−Φ(T)/kT] at fixed gate voltage, with A and Φ differentiable, and let a prime mean d/dT at fixed V_G. Then

E_A = Φ* + kT d ln A/d ln T, Φ* = Φ − TΦ′.

After removal of the prefactor term, the slope is Φ*, the value at T = 0 of the straight line that touches Φ(T) at the measurement temperature. It equals the barrier at that temperature if Φ′ = 0 there. It equals the true barrier at 0 K if Φ is linear down to 0 K, and otherwise need not.

For the proof, write β = 1/kT, so that ln I = ln A − βΦ. Then

−d ln I/dβ = −d ln A/dβ + Φ + β dΦ/dβ.

From dT/dβ = −kT² = −T/β it follows that β dΦ/dβ = −TΦ′ and −d ln A/dβ = kT d ln A/d ln T. This is the identity. The tangent to Φ at T₁ is Φ(T₁) + (T − T₁)Φ′(T₁), and at T = 0 it equals Φ(T₁) − T₁Φ′(T₁) = Φ*. If Φ = Φ₀ + cT throughout, then Φ* = Φ₀ at every temperature.

The linear case shows why a straight plot gives no warning. There exp(−Φ/kT) = exp(−c/k) exp(−Φ₀/kT): the drift hides in a constant factor. In general, extrapolating with slope Φ* gives

ln I + Φ*/kT = ln A − Φ′/k,

so the apparent prefactor is exp(−Φ′/k) times A. In the example this factor is 17.

**Where the drift comes from**

Differentiating the gate equation at fixed V_G gives

0 = M′ − φ′ + c_d(B′ − φ′) − c_itφ′, or φ′ = (M′ + c_d B′)/n.

To find B′, write B = E_g − kTΛ with Λ = ln(N_V N_A/p²) + x. Then B − TB′ = E_g − TE_g′ + kT²Λ′. Neutrality gives p/n₁ = (1−x)/x, and its derivative gives

(1 + 2p/n₁) p′/p = (p/n₁) n₁′/n₁, so p′/p = [(1−x)/(2−x)] n₁′/n₁,

with n₁′/n₁ = 3/(2T) + U_a/(kT²). Since x′ = x p′/p, Λ′ = 3/(2T) − (2−x)p′/p, and the factor 2−x cancels:

B − TB′ = E_g − TE_g′ + (3/2)x kT − (1−x)U_a.

With E_g′ = −0.270 meV/K the right side is 3.239 + 0.108 + 0.021 − 0.117 = 3.251 eV. Thus B′ = (2.958 − 3.251)/400 = −0.73 meV/K. With M′ = −0.135 meV/K,

φ′ = (−0.135 − 0.762×0.73)/2.92 = −0.237 meV/K.

Because E₀ ∝ F^(2/3) ∝ ψ_d^(1/3), the subband adds E₀(B′−φ′)/(3ψ_d) = −0.007 meV/K. So Φ′ = −0.244 meV/K, −TΦ′ = 0.098 eV, and

Φ* = 0.582 + 0.098 = 0.680 eV,

which is the corrected slope found above. The drifts of the gaps δ_i and of n/(1+c_d), left out of the prefactor term, contribute about 0.2 meV each with opposite signs.

The formula for φ′ shows when the drift term is small. The prefactor term remains in any case (3kT alone is 0.103 eV at 400 K), so even then only the corrected slope can be read as the barrier. If M is constant and c_d ≪ 1, as for a thin oxide on a lightly doped body, the gate holds the surface edge still and φ′ tends to zero. A thin oxide and light doping make c_d small, but they do not make M constant: with the M′ of this example and n near 1, the term −TM′ would still be 0.054 eV at 400 K. An even trap density tied to the conduction edge also reduces the drift, through n.

**Which threshold drifts?**

"Threshold" can mean two things here. Let V_Φ(T) be the gate voltage that keeps the barrier fixed. Differentiating Φ(T, V_Φ(T)) = constant gives

Φ′ = −(∂Φ/∂V_G) dV_Φ/dT.

The gate equation at fixed T gives ∂φ/∂V_G = −1/n, and with the subband ∂Φ/∂V_G = −(1/n)(1 − E₀/3ψ_d) = −0.337. Solving for V_Φ at 399 and 401 K gives a drift of −0.724 mV/K, and −0.337 × 0.724 mV/K = −0.244 meV/K, as it should be. If the gate is made to follow V_Φ while the temperature changes, the numerically integrated current has a corrected slope of 0.582 eV, the barrier at 400 K. This confirms that the drift causes the excess. If V_Φ(T) and ∂Φ/∂V_G are known from separate electrostatic information, the fixed-gate slope can be corrected instead: Φ = Φ* + TΦ′.

The other threshold, V_I(T), keeps the current fixed. From ln I(T, V_I(T)) = constant,

E_A = kT² ∂ln I/∂T = −T (kT ∂ln I/∂V_G) dV_I/dT.

Here V_I drifts by −5.87 mV/K, and the swing of 235 mV per decade means kT ∂ln I/∂V_G = 0.337. The product 400 × 0.337 × 5.87×10⁻³ is 0.79 eV, the whole raw slope. V_I therefore drifts even when the barrier is rigid, and a measurement at constant V_G − V_I is no remedy. At V_G = V_I the slope is zero by definition. With the gate held 0.3 V above or below V_I, the raw slope in this model is −0.11 or +0.11 eV, nowhere near the barrier.

**A finite window**

A fitted slope averages the local one. Let the points be β_i with mean β̄, and y = ln I after subtraction of ln A. The least-squares slope is Σ(β_i−β̄)y_i/Σ(β_i−β̄)². Writing each y_i as its value at the smallest β plus the integral of dy/dβ = −Φ* turns minus this slope into ∫w(b)Φ* db, with

w(b) = Σ_{β_i>b}(β_i−β̄)/Σ(β_i−β̄)².

The weight is not negative, because the upper part of a set of deviations from the mean has a sum that is not negative, and its integral is 1. The fit thus returns a weighted mean of Φ* over the window.

Eleven temperatures from 350 to 450 K give a raw slope of 0.790 eV. Dividing the current by T³S before the fit gives 0.678 eV. The largest departure of ln I from the raw line is 0.034, while ln I itself changes by almost 6.

**The barrier near absolute zero**

Since dΦ*/dT = −TΦ″,

Φ*(T) = Φ*(T₀) − ∫ tΦ″(t) dt, integrated from T₀ to T.

Curvature at all lower temperatures separates the intercept from the cold barrier. In this model at the same gate voltage, Φ is 0.630 eV at 10 K, 0.049 eV below the intercept found at 400 K.

The formulas show the origin. At low temperature p² → n₁N_A and B → E_g(0) − U_a = 3.10 eV, whereas the tangent at 400 K points to 3.251 eV. Of the difference, xU_a = 0.083 eV comes from acceptor ionization, (3/2)x kT = 0.021 eV from the growth of N_V with temperature, and 0.047 eV from the curvature of the gap. Multiplied by c_d/n, the sum gives 0.039 eV. The curvature of M gives 0.008 eV more. This linear estimate leaves out the change of c_d and of E₀, and falls about 2 meV short.

At 10 K itself Φ* exceeds Φ by 0.4 meV, less than kT = 0.9 meV: the drift error −TΦ′ fades on cooling as long as Φ′ stays bounded. But the 10 K value is an equilibrium electrostatic energy. With Φ/kT above 700, the thermal current is negligible at this gate voltage, and any measured current would have another origin. Tunnelling or hopping through tail states does not have the form assumed here with a slowly varying A, and its slope is not this Φ*.

**Beside real devices**

The oxide, doping and trap density are in the regime of SiC power MOSFETs. The swing is large because of the thick oxide and the traps; without traps it would be near 140 mV per decade at 400 K. The even trap density is a simplification: at real SiC interfaces the density rises towards the conduction edge. The trapped charge at fixed φ then grows with temperature, which adds a term that the formula for φ′ does not contain. For a density of 5×10¹¹ cm⁻²eV⁻¹ at the Fermi level that rises e-fold per 0.1 eV, with the same φ at 400 K, −Tφ′ is 0.068 eV instead of 0.095 eV. Doubling D_it at the same gate voltage lowers the drift term from 0.098 to 0.073 eV. Assigning none or all of the gap narrowing to the conduction edge gives 0.080 or 0.116 eV. An error of one in the mobility exponent shifts the corrected slope by kT = 0.034 eV.

Surface-potential fluctuations matter as well. For Gaussian patches of rms σ conducting in parallel, averaging exp(−Φ/kT) lowers the effective barrier by σ²/2kT. This shift depends on temperature, so the slope falls by twice as much, σ²/kT. For σ = 30 meV the two numbers are 13 and 26 meV. Real current paths also run through patches in series, which this average ignores. A second conduction minimum 0.12 eV higher, with the same density of states, would add 4 meV. The oxide field of 0.88 MV/cm is far below breakdown, roughly 10 MV/cm. The model also omits junction leakage, which must stay well below the 45 pA channel current for the slope to have this meaning.

Numerical values quoted here were computed with a short program.
